# Why a conformally filled trench can still hide a weak seam: test program

```python
# Result under test: perfectly conformal films can close a parallel trench
# without a large void and still leave a weak mid-plane seam.
# Growth fills points closer to the wall than the film thickness.
# Between rigid walls a long seam releases G = stress^2 * width / (2 M) when
# it opens, where M is the modulus for strain in one direction only.
# If the fill does not relax between the bonded patches before they break,
# opening lowers the energy when G exceeds
# W = f*W_bulk + (1-f)*W_vdw, with f the bonded area fraction.
# Such relaxation is neglected here, which suits only very small patches: at
# f = 0.01, patches of 1 nm radius leave too little energy to open the seam.
# W_vdw = A/(12 pi gap^2), with A the Hamaker constant.
# Lengths in the geometry part are in nm; energies per area are in J/m^2.
import numpy as np
from scipy import constants, integrate, optimize, sparse
from scipy.sparse.linalg import spsolve
from scipy.special import erf

# Rough typical inputs: silica fill in a silicon trench
width, depth = 30.0, 150.0             # nm
reentrant_deg = 1.0
precursor, growth = 0.60, 0.11         # nm; nm per cycle on each face
wander = 2.0                           # nm, standard deviation
young, poisson = 70e9, 0.17            # Pa; dimensionless
hamaker = 6.5e-20                      # J
bulk_work = 8.0                        # J/m^2
bonded = 0.01
shrink = 0.015
contact_gap = 0.165                    # nm, usual contact cutoff
rib_width, rib_modulus = 30.0, 170e9   # nm; Pa
expansion_difference, cooling = 3e-6, 800.0   # 1/K; K
hydroxyl_density, hydrogen_bond = 5e18, 0.2   # 1/m^2; eV

half = width / 2


# ---------- Geometry of conformal growth ----------
def wall_distance(x, y, angle):
    """Distance to the original surface; y is depth below the mouth."""
    bottom_half = half + depth * np.tan(angle)
    corners = [(-500, 0), (-half, 0), (-bottom_half, depth),
               (bottom_half, depth), (half, 0), (500, 0)]
    nearest = np.full(np.broadcast(x, y).shape, np.inf)
    for (xa, ya), (xb, yb) in zip(corners[:-1], corners[1:]):
        dx, dy = xb - xa, yb - ya
        part = ((x - xa) * dx + (y - ya) * dy) / (dx * dx + dy * dy)
        part = np.clip(part, 0, 1)
        nearest = np.minimum(
            nearest, np.hypot(x - xa - part * dx, y - ya - part * dy))
    return nearest


midline_y = np.linspace(0, depth, 601)
parallel = wall_distance(0.0, midline_y, 0.0)
assert np.allclose(parallel[midline_y <= depth - half], half)
tapered = wall_distance(0.0, midline_y, -np.radians(reentrant_deg))
assert np.all(np.diff(tapered) < 1e-10)

cell = 0.1
grid_x = (np.arange(-200, 200) + 0.5) * cell
grid_y = (np.arange(round(depth / cell)) + 0.5) * cell
X, Y = np.meshgrid(grid_x, grid_y)
inside_parallel = np.abs(X) < half
assert wall_distance(X, Y, 0.0)[inside_parallel].max() <= half + 1e-10

beta = np.radians(reentrant_deg)
inside = np.abs(X) < half + Y * np.tan(beta)
trapped = inside & (wall_distance(X, Y, beta) > half)
void_area_grid = trapped.sum() * cell**2
y_start, y_end = half * np.sin(beta), depth - half
arc_area = half**2 * (np.sin(beta) - np.sin(beta) * np.cos(beta) / 2
                      - beta / 2)
wall_area = (np.tan(beta) * (y_end**2 - y_start**2) / 2
             - half * (1 / np.cos(beta) - 1) * (y_end - y_start))
void_area = 2 * (arc_area + wall_area)
void_width = 2 * (y_end * np.tan(beta) - half * (1 / np.cos(beta) - 1))
assert abs(void_area_grid / void_area - 1) < 0.015  # finite cells
assert abs(trapped.sum(axis=1).max() * cell - void_width) < 0.25
mouth_line = np.linspace(-half, half, 301)
assert wall_distance(mouth_line, 0.0, beta).max() <= half + 1e-10


# ---------- Last gap that the precursor cannot enter ----------
def grow_until_blocked(start_gap):
    gap, cycles = start_gap, 0
    while gap >= precursor:
        gap -= 2 * growth
        cycles += 1
    return gap, cycles


gap, cycles = grow_until_blocked(width)
sample_widths = width + 2 * growth * (np.arange(1000) + 0.5) / 1000
sample_gaps = np.array([grow_until_blocked(v)[0] for v in sample_widths])
assert sample_gaps.min() >= precursor - 2 * growth - 1e-9
assert sample_gaps.max() < precursor
assert abs(sample_gaps.mean() - (precursor - growth)) < 1e-3


# ---------- Projected image of a wandering slit ----------
def image_dip(slit):
    return erf(slit / (2 * np.sqrt(2) * wander))


positions = np.random.default_rng(4).normal(0, wander, 1_000_000)
for slit in (gap, void_width):
    sampled_dip = np.mean(np.abs(positions) < slit / 2)
    assert abs(sampled_dip - image_dip(slit)) < 0.003  # sampling noise


# ---------- Attraction of unbonded faces ----------
def vdw_work(gap_nm):
    return hamaker / (12 * np.pi * (gap_nm * 1e-9)**2)


# Unit gap, unit densities and unit C: here A = pi^2.
# The weight (s-1) counts pairs of layers at separation s.
pair_sum = integrate.dblquad(
    lambda r, s: (s - 1) * 2 * np.pi * r / (r * r + s * s)**3,
    1, np.inf, 0, np.inf)[0]
assert abs(pair_sum / (np.pi**2 / (12 * np.pi)) - 1) < 1e-5

# ---------- Elastic constants and shrinkage stress ----------
modulus = young * (1 - poisson) / ((1 + poisson) * (1 - 2 * poisson))
stress = young * shrink / (1 - 2 * poisson)
compliance = ((1 + poisson) * np.eye(3) - poisson * np.ones((3, 3))) / young
stiffness = np.linalg.inv(compliance)
assert np.allclose(stiffness @ np.full(3, shrink), stress)
assert np.isclose(stiffness[0, 0], modulus)


# ---------- Finite elements: half trench, plane strain ----------
# Scaled units: half width = 1, M = 1, shrinkage stress = 1.
# In these units the long-seam formula predicts release 1 and opening 2.
per_half = 20
side = 1 / per_half
nx = round(depth / half * per_half)
ny = per_half
lam = poisson / (1 - poisson)
mu = (1 - 2 * poisson) / (2 * (1 - poisson))
elastic = np.array([[1, lam, 0], [lam, 1, 0], [0, 0, mu]])
element_k, element_f = np.zeros((8, 8)), np.zeros(8)
signs = np.array([[-1, -1], [1, -1], [1, 1], [-1, 1]])
for a in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
    for b in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
        dx = signs[:, 0] * (1 + b * signs[:, 1]) / 4 * 2 / side
        dy = signs[:, 1] * (1 + a * signs[:, 0]) / 4 * 2 / side
        B = np.zeros((3, 8))
        B[0, 0::2], B[1, 1::2] = dx, dy
        B[2, 0::2], B[2, 1::2] = dy, dx
        element_k += B.T @ elastic @ B * side**2 / 4
        element_f -= B.T @ np.array([1, 1, 0]) * side**2 / 4
I, J = np.meshgrid(np.arange(nx), np.arange(ny), indexing="ij")
first = (I * (ny + 1) + J).ravel()
nodes = np.stack([first, first + ny + 1, first + ny + 2, first + 1], axis=1)
dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(-1, 8)
size = 2 * (nx + 1) * (ny + 1)
rows, cols = np.repeat(dofs, 8, axis=1).ravel(), np.tile(dofs, (1, 8)).ravel()
K = sparse.coo_matrix((np.tile(element_k.ravel(), len(dofs)), (rows, cols)),
                      shape=(size, size)).tocsr()
load = np.zeros(size)
np.add.at(load, dofs.ravel(), np.tile(element_f, len(dofs)))


def solve_trench(open_nodes):
    """Energy of the full trench and seam opening, in scaled units."""
    free = np.ones((nx + 1, ny + 1, 2), dtype=bool)
    free[:, -1, :] = False             # side wall
    free[-1, :, :] = False             # floor
    free[open_nodes:, 0, 1] = False    # symmetry on the bonded seam
    active = np.flatnonzero(free.ravel())
    u = np.zeros(size)
    u[active] = spsolve(K[active][:, active].tocsc(), load[active])
    opening = 2 * u.reshape(nx + 1, ny + 1, 2)[:, 0, 1]
    return -load @ u, opening


def local_release(length):
    n = round(length * per_half)
    return (solve_trench(n - 1)[0] - solve_trench(n + 1)[0]) / (2 * side)


seam_length = depth / half - 1
energy_closed, _ = solve_trench(0)
energy_open, opening_shape = solve_trench(round(seam_length * per_half))
mean_factor = (energy_closed - energy_open) / seam_length
long_factor = local_release(5.0)
short_factor = local_release(0.5)
assert abs(long_factor - 1) < 0.015    # remaining influence of the ends
assert abs(opening_shape[5 * per_half] / 2 - 1) < 0.015
assert opening_shape.min() > -1e-9     # faces do not pass through each other
assert short_factor < long_factor

# ---------- Opening criterion ----------
release = stress**2 * width * 1e-9 / (2 * modulus)
opening = stress * width / modulus
unbonded_work = vdw_work(gap)
seam_work = bonded * bulk_work + (1 - bonded) * unbonded_work
critical_fraction = (release - unbonded_work) / (bulk_work - unbonded_work)


def critical_shrink(work):
    return ((1 - 2 * poisson) / young
            * np.sqrt(2 * modulus * work / (width * 1e-9)))


def excess_release(strain, work):
    # Energy from the independently inverted three-dimensional Hooke law
    normal_stress = (stiffness @ np.full(3, strain))[0]
    return (0.5 * normal_stress**2 / stiffness[0, 0] * width * 1e-9) - work


for work in (seam_work, bulk_work):
    root = optimize.brentq(excess_release, 0, 1, args=(work,))
    assert abs(root / critical_shrink(work) - 1) < 1e-8
root_fraction = optimize.brentq(
    lambda f: f * bulk_work + (1 - f) * unbonded_work - release, 0, 1)
assert abs(root_fraction - critical_fraction) < 1e-9
assert seam_work < release < bulk_work

# ---------- Size of neglected effects ----------
rib_ratio = rib_width * modulus / (width * rib_modulus)
rib_factor = 1 / (1 + rib_ratio)
# Scaled series layers: relax the fill by u while stretching the rib by u.
# The ribs move only sideways here. With a free top the fill also pulls them
# down, which lowers the release further when all seams open together.
relaxed = optimize.minimize_scalar(
    lambda u: (1 - u)**2 + u**2 / rib_ratio, bounds=(0, 1), method="bounded")
assert abs(relaxed.fun - rib_factor) < 1e-6
thermal_strain = expansion_difference * cooling
thermal_factor = (1 - thermal_strain / shrink)**2
reduced_release = release * mean_factor * rib_factor * thermal_factor
hydrogen_work = hydroxyl_density * hydrogen_bond * constants.e
touching_work = vdw_work(contact_gap)
assert reduced_release > seam_work

# ---------- Numbers for the text ----------
print(f"Trench width: {width:.1f} nm")
print(f"Trench depth: {depth:.1f} nm")
print(f"Film thickness at closure, ideal: {half:.1f} nm")
print(f"Re-entrant wall angle: {reentrant_deg:.1f} degree")
print(f"Re-entrant void area, formula: {void_area:.1f} nm^2")
print(f"Re-entrant void area, grid: {void_area_grid:.1f} nm^2")
print(f"Re-entrant void greatest width: {void_width:.2f} nm")
print(f"Precursor effective size: {precursor:.2f} nm")
print(f"Growth per cycle and face: {growth:.2f} nm")
print(f"Cycles until blocked: {cycles}")
print(f"Residual seam gap: {gap:.2f} nm")
print(f"Mean gap over many widths: {sample_gaps.mean():.2f} nm")
print(f"Missing share of trench width: {100 * gap / width:.2f} %")
print(f"Seam wander, standard deviation: {wander:.1f} nm")
print(f"Image dip of residual seam: {100 * image_dip(gap):.1f} %")
print(f"Image dip of re-entrant void: {100 * image_dip(void_width):.1f} %")
print(f"Young modulus of fill: {young / 1e9:.1f} GPa")
print(f"Poisson ratio of fill: {poisson:.2f}")
print(f"One-direction strain modulus M: {modulus / 1e9:.1f} GPa")
print(f"Linear shrinkage: {100 * shrink:.2f} %")
print(f"Shrinkage stress: {stress / 1e9:.2f} GPa")
print(f"Energy release of long seam: {release:.3f} J/m^2")
print(f"Hamaker constant: {hamaker:.2e} J")
print(f"Unbonded work at residual gap: {unbonded_work:.4f} J/m^2")
print(f"Bulk separation work: {bulk_work:.1f} J/m^2")
print(f"Bonded area in example: {100 * bonded:.1f} %")
print(f"Seam separation work: {seam_work:.4f} J/m^2")
print(f"Critical bonded area: {100 * critical_fraction:.2f} %")
print(f"Critical shrinkage, seam: {100 * critical_shrink(seam_work):.2f} %")
print(f"Critical shrinkage, bulk: {100 * critical_shrink(bulk_work):.2f} %")
print(f"Added opening of long seam: {opening:.2f} nm")
print(f"Total gap after opening: {gap + opening:.2f} nm")
print(f"Image dip after opening: {100 * image_dip(gap + opening):.1f} %")
print(f"Finite-element/formula, long seam: {long_factor:.4f}")
print(f"Release factor, 7.5 nm opening, this mesh: {short_factor:.3f}")
print(f"Mean release factor, whole seam: {mean_factor:.3f}")
print(f"Silicon rib width: {rib_width:.1f} nm")
print(f"Silicon rib modulus: {rib_modulus / 1e9:.1f} GPa")
print(f"Release factor, ribs moving only sideways: {rib_factor:.3f}")
print(f"Expansion difference: {expansion_difference:.1e} 1/K")
print(f"Cooling interval: {cooling:.0f} K")
print(f"Thermal mismatch strain: {100 * thermal_strain:.2f} %")
print(f"Release factor, thermal mismatch: {thermal_factor:.3f}")
print(f"Release after cooling, ribs moving only sideways: {reduced_release:.3f} J/m^2")
print(f"Contact cutoff distance: {contact_gap:.3f} nm")
print(f"Touching faces, van der Waals: {touching_work:.3f} J/m^2")
print(f"Hydroxyl pairs: {hydroxyl_density / 1e18:.1f} per nm^2")
print(f"Energy per hydrogen bond: {hydrogen_bond:.2f} eV")
print(f"Touching faces, hydrogen bonds: {hydrogen_work:.3f} J/m^2")
print(f"Touching faces, both: {touching_work + hydrogen_work:.3f} J/m^2")
print("every check passed")
```

Running it gives:

```
Trench width: 30.0 nm
Trench depth: 150.0 nm
Film thickness at closure, ideal: 15.0 nm
Re-entrant wall angle: 1.0 degree
Re-entrant void area, formula: 317.5 nm^2
Re-entrant void area, grid: 317.4 nm^2
Re-entrant void greatest width: 4.71 nm
Precursor effective size: 0.60 nm
Growth per cycle and face: 0.11 nm
Cycles until blocked: 134
Residual seam gap: 0.52 nm
Mean gap over many widths: 0.49 nm
Missing share of trench width: 1.73 %
Seam wander, standard deviation: 2.0 nm
Image dip of residual seam: 10.3 %
Image dip of re-entrant void: 76.1 %
Young modulus of fill: 70.0 GPa
Poisson ratio of fill: 0.17
One-direction strain modulus M: 75.2 GPa
Linear shrinkage: 1.50 %
Shrinkage stress: 1.59 GPa
Energy release of long seam: 0.505 J/m^2
Hamaker constant: 6.50e-20 J
Unbonded work at residual gap: 0.0064 J/m^2
Bulk separation work: 8.0 J/m^2
Bonded area in example: 1.0 %
Seam separation work: 0.0863 J/m^2
Critical bonded area: 6.23 %
Critical shrinkage, seam: 0.62 %
Critical shrinkage, bulk: 5.97 %
Added opening of long seam: 0.63 nm
Total gap after opening: 1.15 nm
Image dip after opening: 22.7 %
Finite-element/formula, long seam: 1.0004
Release factor, 7.5 nm opening, this mesh: 0.538
Mean release factor, whole seam: 0.944
Silicon rib width: 30.0 nm
Silicon rib modulus: 170.0 GPa
Release factor, ribs moving only sideways: 0.693
Expansion difference: 3.0e-06 1/K
Cooling interval: 800 K
Thermal mismatch strain: 0.24 %
Release factor, thermal mismatch: 0.706
Release after cooling, ribs moving only sideways: 0.233 J/m^2
Contact cutoff distance: 0.165 nm
Touching faces, van der Waals: 0.063 J/m^2
Hydroxyl pairs: 5.0 per nm^2
Energy per hydrogen bond: 0.20 eV
Touching faces, hydrogen bonds: 0.160 J/m^2
Touching faces, both: 0.224 J/m^2
every check passed
```
